# Why atomic layer deposition can have a finite temperature window: verification in Python

```python
# Result under test: a temperature window in atomic layer deposition.
# Intact precursor adsorbs (rate ka), desorbs (kd), and exchanges ligands (kr)
# only during the coreactant pulse. For a saturating precursor pulse,
# growth G = ka/(ka+kd) * exp(-kd*tu) * kr/(kr+kd) * (1-exp(-(kr+kd)*tc)).
# G is relative to one deposited unit per site; tu = purge, tc = coreactant pulse.
# The window G >= 1-eps is one interval because ln G is concave in 1/(kB*T).
# Energies are in eV, times in s, temperatures in K.
import math
import random
import numpy as np
import mpmath as mp
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

KB = boltzmann / charge
base = dict(Er=0.80, Ed=1.60, nur=1e10, nud=1e13, ka=20.0,
            tp=1.0, tu=5.0, tc=1.0, tv=5.0)
eps = 0.05
target = math.log(1 - eps)


def changed(**updates):
    return {**base, **updates}


def rates(T, p):
    return (p["nur"] * math.exp(-p["Er"] / (KB * T)),
            p["nud"] * math.exp(-p["Ed"] / (KB * T)))


def log_growth_beta(beta, p, lib=math):
    kr = p["nur"] * lib.exp(-beta * p["Er"])
    kd = p["nud"] * lib.exp(-beta * p["Ed"])
    exchange = -kr / (kr + kd) * lib.expm1(-(kr + kd) * p["tc"])
    return -lib.log1p(kd / p["ka"]) - kd * p["tu"] + lib.log(exchange)


def log_growth(T, p):
    return log_growth_beta(1 / (KB * T), p)


def simulate(T, p, cycles=3):
    """Integrate coverage and deposited film; return growth of last cycle."""
    kr, kd = rates(T, p)
    coverage = 0.0
    film = 0.0
    for _ in range(cycles):
        film = 0.0
        phases = [(p["tp"], p["ka"], 0.0), (p["tu"], 0.0, 0.0),
                  (p["tc"], 0.0, kr), (p["tv"], 0.0, 0.0)]
        for duration, adsorb, exchange in phases:
            if duration == 0:
                continue

            def derivative(t, y):
                return [adsorb * (1 - y[0]) - (kd + exchange) * y[0],
                        exchange * y[0]]
            sol = solve_ivp(derivative, (0, duration), [coverage, film],
                            method="LSODA", rtol=1e-9, atol=1e-12)
            assert sol.success
            coverage, film = sol.y[:, -1]
    return film


def optimum(p):
    return minimize_scalar(lambda T: -log_growth(T, p), bounds=(250, 900),
                           method="bounded", options={"xatol": 1e-7}).x


def edges(p):
    top = optimum(p)
    f = lambda T: log_growth(T, p) - target
    assert f(top) > 0
    return brentq(f, 250, top), brentq(f, top, 1500)


def outer_edges(p):
    low = p["Er"] / (KB * math.log(p["nur"] * p["tc"] / math.log(1 / eps)))
    high = p["Ed"] / (KB * math.log(p["nud"] * p["tu"] / (-target)))
    return low, high


# Rate-equation integration against the closed growth law and loss bound.
scan = [380, 420, 450, 500, 540, 580, 620]
simulated = [simulate(T, base) for T in scan]
max_error = 0.0
for T, G in zip(scan, simulated):
    kr, kd = rates(T, base)
    max_error = max(max_error, abs(G - math.exp(log_growth(T, base))))
    bound = math.exp(-kr * base["tc"]) + kd * (
        base["tu"] + 1 / kr + 1 / base["ka"])
    assert 1 - G <= bound + 1e-6
assert max_error < 1e-6

# High-precision second differences over broad random parameters.
mp.mp.dps = 60
random.seed(4)
largest_second_difference = -mp.inf
for _ in range(150):
    p = dict(Er=random.uniform(0.2, 1.5), Ed=random.uniform(0.2, 2.5),
             nur=10**random.uniform(6, 13), nud=10**random.uniform(11, 15),
             ka=10**random.uniform(-1, 4), tu=10**random.uniform(-2, 2),
             tc=10**random.uniform(-2, 2))
    p = {name: mp.mpf(value) for name, value in p.items()}
    for beta in (8, 15, 22, 30, 40):
        b, h = mp.mpf(beta), mp.mpf("0.1")
        second = (log_growth_beta(b + h, p, mp) +
                  log_growth_beta(b - h, p, mp) -
                  2 * log_growth_beta(b, p, mp))
        largest_second_difference = max(largest_second_difference, second)
assert largest_second_difference < 0

# Window, outer bounds, and simulated growth at the edges.
low, high = edges(base)
low_bound, high_bound = outer_edges(base)
assert low_bound <= low < high <= high_bound
assert low - low_bound < 0.1 and high_bound - high < 0.5
G_low, G_high = simulate(low, base), simulate(high, base)
assert abs(G_low - (1 - eps)) < 1e-6
assert abs(G_high - (1 - eps)) < 1e-6
kr_low, kd_low = rates(low, base)
kr_high, kd_high = rates(high, base)
waiting = base["tu"] + 1 / kr_high + 1 / base["ka"]
assert abs(-math.log(G_high) / (kd_high * waiting) - 1) < 0.01

# Optimum from direct maximization and from the balance condition.
best = optimum(base)


def balance(T):
    kr, kd = rates(T, base)
    a = kr * base["tc"]
    return base["Er"] * a / math.expm1(a) - base["Ed"] * kd * base["tu"]


best_balance = brentq(balance, 400, 530)
assert abs(best - best_balance) < 0.5
G_best = simulate(best, base)
assert G_best > max(simulate(best - 10, base), simulate(best + 10, base))

# Tenfold process times and local edge slopes.
long_purge = changed(tu=50.0)
long_exchange = changed(tc=10.0)
high_long = edges(long_purge)[1]
low_long = edges(long_exchange)[0]
assert abs(high_long - outer_edges(long_purge)[1]) < 0.5
assert abs(low_long - outer_edges(long_exchange)[0]) < 0.1
d = 0.01
slope_high = (edges(changed(tu=5 * math.exp(d)))[1] -
              edges(changed(tu=5 * math.exp(-d)))[1]) / (2 * d)
slope_low = (edges(changed(tc=math.exp(d)))[0] -
             edges(changed(tc=math.exp(-d)))[0]) / (2 * d)
slope_high_law = -KB * high**2 / base["Ed"]
slope_low_law = -KB * low**2 / base["Er"]
assert abs(slope_high / slope_high_law - 1) < 0.02
assert abs(slope_low / slope_low_law - 1) < 0.02

# Smallest desorption energy allowing a window, with bounds on either side.
necessary_Ed = base["Er"] * math.log(base["nud"] * base["tu"] / (-target)) / \
    math.log(base["nur"] * base["tc"] / math.log(1 / eps))


def peak_excess(Ed):
    p = changed(Ed=Ed)
    return log_growth(optimum(p), p) - target


critical_Ed = brentq(peak_excess, 1.2, 1.6)
grid = np.linspace(300, 600, 4001)


def smallest_loss_bound(Ed):
    kr = base["nur"] * np.exp(-base["Er"] / (KB * grid))
    kd = base["nud"] * np.exp(-Ed / (KB * grid))
    return np.min(np.exp(-kr * base["tc"]) +
                  kd * (base["tu"] + 1 / kr + 1 / base["ka"])) - eps


sufficient_Ed = brentq(smallest_loss_bound, 1.2, 1.6)
assert necessary_Ed < critical_Ed < sufficient_Ed
weak = changed(Ed=1.20)
weak_best = optimum(weak)
weak_G = simulate(weak_best, weak)
assert weak_G < 1 - eps

# Remove each cause in turn.
cold, hot = 300.0, 700.0
G_cold = simulate(cold, base)
kr_best = rates(best, base)[0]
G_cold_no_barrier = simulate(cold, changed(Er=0.0, nur=kr_best))
G_hot = simulate(hot, base)
G_hot_no_desorption = simulate(hot, changed(nud=0.0))
assert G_cold < 0.01 and G_cold_no_barrier > 0.99
assert G_hot < 0.01 and G_hot_no_desorption > 0.99
no_purge = changed(tu=0.0)
high_no_purge = edges(no_purge)[1]
assert high_no_purge > high + 20
assert abs(simulate(high_no_purge, no_purge) - (1 - eps)) < 1e-6

# A longer precursor pulse does not repair later desorption.
G_580 = simulate(580, base)
G_580_long_pulse = simulate(580, changed(tp=10.0))
assert abs(G_580 - G_580_long_pulse) < 1e-6 and G_580 < 0.9


# Contrast: exchange anchors precursor irreversibly during its own pulse
# and the purge that follows.
def anchored_fraction(T):
    kr, kd = rates(T, base)

    def generator(ka):
        # Columns and rows: empty, intact adsorbate, anchored fragment.
        return np.array([[-ka, kd, 0], [ka, -kd - kr, 0], [0, kr, 0]])
    state = expm(generator(base["ka"]) * base["tp"]) @ np.array([1., 0., 0.])
    state = expm(generator(0.0) * base["tu"]) @ state
    assert abs(state.sum() - 1) < 1e-7
    return state[2]


anchored_cold, anchored_hot = anchored_fraction(350), anchored_fraction(hot)
assert anchored_cold < 0.5 and anchored_hot > 0.99

print(f"Exchange barrier Er: {base['Er']:.2f} eV")
print(f"Desorption energy Ed: {base['Ed']:.2f} eV")
print(f"Prefactors nur, nud: {base['nur']:.1e}, {base['nud']:.1e} s^-1")
print(f"Adsorption rate ka: {base['ka']:.1f} s^-1")
print(f"Times tp, tu, tc, tv: {base['tp']}, {base['tu']}, "
      f"{base['tc']}, {base['tv']} s")
print(f"Allowed growth loss eps: {eps:.3f} (dimensionless)")
print(f"Boltzmann constant: {KB:.6e} eV/K")
for T, G in zip(scan, simulated):
    print(f"Integrated growth G at {T} K: {G:.5f} (dimensionless)")
print(f"Largest formula-integration difference: {max_error:.1e} (dimensionless)")
print(f"Closed outer bounds T_lo, T_hi: {low_bound:.2f}, {high_bound:.2f} K")
print(f"Actual window edges: {low:.2f}, {high:.2f} K")
print(f"Actual window width: {high - low:.2f} K")
print(f"Actual window edges: {low - 273.15:.1f}, {high - 273.15:.1f} deg C")
print(f"At lower edge kr, kd: {kr_low:.4f}, {kd_low:.3e} s^-1")
print(f"At upper edge kr, kd: {kr_high:.2f}, {kd_high:.5f} s^-1")
print(f"Upper-edge waiting times 1/kr, 1/ka: {1/kr_high:.5f}, "
      f"{1/base['ka']:.5f} s")
print(f"Upper-edge total waiting time: {waiting:.5f} s")
print(f"Optimum, direct and balance: {best:.2f}, {best_balance:.2f} K")
print(f"Growth loss at optimum: {1 - G_best:.3e} (dimensionless)")
print(f"Upper edge with 50 s purge: {high_long:.2f} K")
print(f"Lower edge with 10 s coreactant pulse: {low_long:.2f} K")
print(f"Upper-edge slope, numerical and law: {slope_high:.3f}, "
      f"{slope_high_law:.3f} K per unit ln(tu)")
print(f"Lower-edge slope, numerical and law: {slope_low:.3f}, "
      f"{slope_low_law:.3f} K per unit ln(tc)")
print(f"Necessary lower bound on Ed: {necessary_Ed:.4f} eV")
print(f"Actual critical Ed: {critical_Ed:.4f} eV")
print(f"Sufficient Ed from loss bound: {sufficient_Ed:.4f} eV")
print(f"For Ed = {weak['Ed']:.2f} eV, optimum: {weak_best:.2f} K")
print(f"For Ed = {weak['Ed']:.2f} eV, maximum G: {weak_G:.4f} (dimensionless)")
print(f"G at {cold:.0f} K, normal: {G_cold:.3e} (dimensionless)")
print(f"Constant kr in barrier-free test: {kr_best:.3f} s^-1")
print(f"G at {cold:.0f} K, no barrier: {G_cold_no_barrier:.6f} (dimensionless)")
print(f"G at {hot:.0f} K, normal: below {max(abs(G_hot), 1e-8):.0e} (dimensionless)")
print(f"G at {hot:.0f} K, no desorption: {G_hot_no_desorption:.6f} (dimensionless)")
print(f"Upper edge with no purge: {high_no_purge:.2f} K")
print(f"G at 580 K, tp = 1 and 10 s: {G_580:.5f}, "
      f"{G_580_long_pulse:.5f} (dimensionless)")
print(f"Anchored fraction at 350 K: {anchored_cold:.4f} (dimensionless)")
print(f"Anchored fraction at {hot:.0f} K: {anchored_hot:.6f} (dimensionless)")
print("success")
```

It prints:

```
Exchange barrier Er: 0.80 eV
Desorption energy Ed: 1.60 eV
Prefactors nur, nud: 1.0e+10, 1.0e+13 s^-1
Adsorption rate ka: 20.0 s^-1
Times tp, tu, tc, tv: 1.0, 5.0, 1.0, 5.0 s
Allowed growth loss eps: 0.050 (dimensionless)
Boltzmann constant: 8.617333e-05 eV/K
Integrated growth G at 380 K: 0.21764 (dimensionless)
Integrated growth G at 420 K: 0.91908 (dimensionless)
Integrated growth G at 450 K: 0.99992 (dimensionless)
Integrated growth G at 500 K: 0.99623 (dimensionless)
Integrated growth G at 540 K: 0.94271 (dimensionless)
Integrated growth G at 580 K: 0.53168 (dimensionless)
Integrated growth G at 620 K: 0.00687 (dimensionless)
Largest formula-integration difference: 2.8e-09 (dimensionless)
Closed outer bounds T_lo, T_hi: 423.36, 537.97 K
Actual window edges: 423.36, 537.81 K
Actual window width: 114.45 K
Actual window edges: 150.2, 264.7 deg C
At lower edge kr, kd: 2.9958, 8.975e-07 s^-1
At upper edge kr, kd: 318.60, 0.01015 s^-1
Upper-edge waiting times 1/kr, 1/ka: 0.00314, 0.05000 s
Upper-edge total waiting time: 5.05314 s
Optimum, direct and balance: 450.77, 450.80 K
Growth loss at optimum: 7.796e-05 (dimensionless)
Upper edge with 50 s purge: 504.31 K
Lower edge with 10 s coreactant pulse: 383.13 K
Upper-edge slope, numerical and law: -15.419, -15.578 K per unit ln(tu)
Lower-edge slope, numerical and law: -19.307, -19.306 K per unit ln(tc)
Necessary lower bound on Ed: 1.2591 eV
Actual critical Ed: 1.2936 eV
Sufficient Ed from loss bound: 1.2949 eV
For Ed = 1.20 eV, optimum: 417.85 K
For Ed = 1.20 eV, maximum G: 0.7462 (dimensionless)
G at 300 K, normal: 3.635e-04 (dimensionless)
Constant kr in barrier-free test: 11.366 s^-1
G at 300 K, no barrier: 0.999988 (dimensionless)
G at 700 K, normal: below 1e-08 (dimensionless)
G at 700 K, no desorption: 1.000000 (dimensionless)
Upper edge with no purge: 621.21 K
G at 580 K, tp = 1 and 10 s: 0.53168, 0.53168 (dimensionless)
Anchored fraction at 350 K: 0.1646 (dimensionless)
Anchored fraction at 700 K: 1.000000 (dimensionless)
success
```
